# Mobility exponents and Hall factors from power-law relaxation times: a program that tests the result

```python
"""Mobility and Hall factor of a nondegenerate isotropic parabolic band.

Result under test, for relaxation time tau = tau0 * x**r with x = E/(kT):
  mobility     mu  = e*tau0/m * Gamma(r+5/2)/Gamma(5/2)
  Hall factor  r_H = Gamma(2r+5/2)*Gamma(5/2)/Gamma(r+5/2)**2  (weak B)
Acoustic phonons: r=-1/2, r_H=3*pi/8, mu ~ T**(-3/2).
Ionized impurities with constant Coulomb logarithm: r=3/2,
r_H=315*pi/512, mu ~ T**(3/2).
Symbols: m band mass, n carrier density, omega cyclotron frequency q*B/m,
kappa inverse Debye screening length, L Coulomb logarithm.
Each mechanism acts alone, and collisions between carriers are left out.
At equal carrier and impurity densities, as in the model below, they would
lower the impurity mobility by about 40% and its Hall factor to about 1.2.
The model semiconductor is in SI units unless a name or printed label says
otherwise; the tests before it use reduced units.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.special import gamma

e, hbar, kB = const.e, const.hbar, const.k


def legendre(lower, upper, count):
    nodes, weights = np.polynomial.legendre.leggauss(count)
    half = (upper - lower) / 2
    return lower + half * (nodes + 1), half * weights


# Reduced speed u = sqrt(x); this removes half-integer powers.
u, du = legendre(0.0, 8.0, 160)
x = u**2
transport_weight = u**4 * np.exp(-x) * du
transport_weight /= transport_weight.sum()


def average(values):
    return np.sum(transport_weight * values)


def tensor(tau, omega):
    """Conductivities xx and xy divided by n*q**2/m."""
    denominator = 1 + (omega * tau)**2
    return average(tau / denominator), average(omega * tau**2 / denominator)


def hall_at_field(tau, omega):
    sxx, sxy = tensor(tau, omega)
    return sxy / (omega * (sxx**2 + sxy**2))


def mean_tau_ratio(r):
    return gamma(r + 2.5) / gamma(2.5)


def hall_formula(r):
    return gamma(2 * r + 2.5) * gamma(2.5) / gamma(r + 2.5)**2


# Test: the distribution satisfies the linearized Boltzmann equation.
# Here q = m = kT = 1; derivatives are central differences.
def equilibrium(v):
    return np.exp(-v @ v / 2)


def gradient(function, v, step=1e-5):
    return np.array([(function(v + step * a) - function(v - step * a))
                     / (2 * step) for a in np.eye(3)])


electric = np.array([1.0, 0.4, 0.0])
magnetic = np.array([0.0, 0.0, 0.7])
for r in (-0.5, 1.5):
    def deviation(v):
        tau = (v @ v / 2)**r
        s = magnetic[2] * tau
        ax = tau * (electric[0] + s * electric[1]) / (1 + s**2)
        ay = tau * (electric[1] - s * electric[0]) / (1 + s**2)
        return equilibrium(v) * (v[0] * ax + v[1] * ay)

    for v in np.array([[0.8, -0.5, 0.6], [1.4, 0.9, -0.3]]):
        residual = (electric @ gradient(equilibrium, v)
                    + np.cross(v, magnetic) @ gradient(deviation, v)
                    + deviation(v) / (v @ v / 2)**r)
        assert abs(residual) < 1e-8


# Test: conductivity from velocity correlations along cyclotron orbits.
def orbit_tensor(tau, omega):
    time, dt = legendre(0.0, 40.0, 400)       # time in units of tau
    phase = omega * tau[:, None] * time
    cosine, sine = np.cos(phase), np.sin(phase)
    decay = np.exp(-time) * dt
    cos_theta, theta_weight = legendre(-1.0, 1.0, 4)
    xx, xy = np.zeros_like(tau), np.zeros_like(tau)
    for ct, wt in zip(cos_theta, theta_weight):
        st = np.sqrt(1 - ct**2)
        for phi in 2 * np.pi * np.arange(8) / 8:
            vx, vy = st * np.cos(phi), st * np.sin(phi)
            past_x = vx * cosine - vy * sine
            past_y = vy * cosine + vx * sine
            xx += wt / 16 * vx * tau * (past_x @ decay)
            xy += wt / 16 * vx * tau * (past_y @ decay)
    maxwell = u**2 * np.exp(-u**2) * du
    maxwell /= maxwell.sum()
    return (2 * np.sum(maxwell * u**2 * xx),
            2 * np.sum(maxwell * u**2 * xy))


orbit_hall = {}
for r in (-0.5, 1.5):
    tau = x**r
    assert np.allclose(orbit_tensor(tau, 0.05), tensor(tau, 0.05),
                       rtol=1e-6, atol=0)
    weak = 1e-4
    sxx, sxy = orbit_tensor(tau, weak)
    orbit_hall[r] = sxy / (weak * (sxx**2 + sxy**2))
    # The finite weak field shifts the Hall factor by order 1e-6.
    assert abs(orbit_hall[r] / hall_formula(r) - 1) < 1e-5
    assert abs(sxx / mean_tau_ratio(r) - 1) < 1e-5
    strong = 1e3 / mean_tau_ratio(r)
    assert abs(hall_at_field(tau, strong) - 1) < 1e-3

# Test: exact values by symbolic integration of the defining averages.
y = sp.symbols("y", positive=True)


def exact_average(power):
    weight = y**sp.Rational(3, 2) * sp.exp(-y)
    return (sp.integrate(sp.powsimp(weight * y**power), (y, 0, sp.oo))
            / sp.integrate(weight, (y, 0, sp.oo)))


for r, target in ((sp.Rational(-1, 2), 3 * sp.pi / 8),
                  (sp.Rational(3, 2), 315 * sp.pi / 512)):
    exact = exact_average(2 * r) / exact_average(r)**2
    assert sp.simplify(exact - target) == 0

# Model parameters.
T = 300.0
mass_ratio, eps_r = 0.3, 12.0
m, eps = mass_ratio * const.m_e, eps_r * const.epsilon_0
deformation_eV = 8.0
Xi = deformation_eV * e
rho, sound = 2400.0, 8000.0
n = N_imp = 1e22
B_sample = 1e-3

# Angular variable 1-cos(theta) = 2*t**4 resolves small angles.
t, dt_angle = legendre(0.0, 1.0, 200)
one_minus_cos = 2 * t**4
angle_weight = 8 * t**3 * dt_angle


def golden_rule_rate(energy, coupling):
    """Elastic momentum-relaxation rate; coupling is V*|matrix element|^2."""
    k = np.sqrt(2 * m * energy) / hbar
    q = k[:, None] * np.sqrt(2 * one_minus_cos)
    angular = np.sum(coupling(q) * one_minus_cos * angle_weight, axis=1)
    return m * k * angular / (2 * np.pi * hbar**3)


def acoustic_rate(energy, temp):
    return (Xi**2 * kB * temp * m**1.5 * np.sqrt(2 * energy)
            / (np.pi * hbar**4 * rho * sound**2))


def acoustic_bose_rate(energy, temp):
    def coupling(q):
        return (Xi**2 * hbar * q / (2 * rho * sound)
                / np.tanh(hbar * sound * q / (2 * kB * temp)))
    return golden_rule_rate(energy, coupling)


def kappa_squared(temp, density):
    return density * e**2 / (eps * kB * temp)


def screening_b(energy, temp, density):
    return 8 * m * energy / (hbar**2 * kappa_squared(temp, density))


def coulomb_log(b):
    return np.log1p(b) - b / (1 + b)


coulomb = e**2 / (4 * np.pi * eps)


def impurity_rate(energy, log_value):
    return (np.pi * N_imp * coulomb**2 * np.sqrt(2 / m) * log_value
            / (2 * energy**1.5))


# Test: closed scattering rates against angular quadrature.
sample_energy = np.array([0.5, 1.0, 3.0]) * kB * T
bose_ratio = (acoustic_bose_rate(sample_energy, T)
              / acoustic_rate(sample_energy, T))
# For elastic collisions, equipartition changes these rates by under 1%.
assert np.all(np.abs(bose_ratio - 1) < 0.01)
screened = golden_rule_rate(
    sample_energy,
    lambda q: N_imp * (e**2 / eps / (q**2 + kappa_squared(T, n)))**2)
closed = impurity_rate(sample_energy,
                       coulomb_log(screening_b(sample_energy, T, n)))
assert np.allclose(screened, closed, rtol=1e-7, atol=0)


# Mobilities by energy quadrature of the scattering rates.
def mobility_bose(temp):
    return e / m * average(1 / acoustic_bose_rate(x * kB * temp, temp))


def full_impurity_tau(temp, density=n):
    energy = x * kB * temp
    log_value = coulomb_log(screening_b(energy, temp, density))
    return 1 / impurity_rate(energy, log_value)


def mobility_full(temp):
    return e / m * average(full_impurity_tau(temp))


b_peak = screening_b(3 * kB * T, T, n)
L_peak = coulomb_log(b_peak)


def mobility_frozen(temp):
    return e / m * average(1 / impurity_rate(x * kB * temp, L_peak))


def exponent(mobility):
    high, low = 1.01 * T, 0.99 * T
    return np.log(mobility(high) / mobility(low)) / np.log(high / low)


exp_ac = exponent(mobility_bose)
exp_frozen = exponent(mobility_frozen)
exp_full = exponent(mobility_full)
exp_estimate = 1.5 - 2 * b_peak**2 / ((1 + b_peak)**2 * L_peak)
assert abs(exp_ac + 1.5) < 0.01       # elastic: phonon energy left out
assert abs(exp_frozen - 1.5) < 1e-8
assert abs(exp_full - exp_estimate) < 0.03   # estimate uses one energy

tau0_ac = 1 / acoustic_rate(kB * T, T)
tau0_imp = 1 / impurity_rate(kB * T, L_peak)
mu_ac = e * tau0_ac / m * mean_tau_ratio(-0.5)
mu_imp = e * tau0_imp / m * mean_tau_ratio(1.5)
assert abs(mobility_bose(T) / mu_ac - 1) < 0.01
assert abs(mobility_frozen(T) / mu_imp - 1) < 1e-8
assert abs(mobility_full(T) / mu_imp - 1) < 0.05   # frozen logarithm

# Test: the full logarithm lowers r_H; weaker screening slowly raises it.
rh_ac, rh_imp = hall_formula(-0.5), hall_formula(1.5)
full_halls = []
for density in (1e22, 1e17, 1e12):
    tau = full_impurity_tau(T, density)
    full_halls.append(average(tau**2) / average(tau)**2)
gaps = rh_imp - np.array(full_halls)
assert gaps[0] > gaps[1] > gaps[2] > 0 and gaps[2] < 0.06

omega_sample = e * B_sample / m
rh_sample_ac = hall_at_field(tau0_ac * x**-0.5, omega_sample)
rh_sample_imp = hall_at_field(tau0_imp * x**1.5, omega_sample)
assert abs(rh_sample_ac / rh_ac - 1) < 1e-3
assert abs(rh_sample_imp / rh_imp - 1) < 1e-3

thermal_length = np.sqrt(2 * np.pi * hbar**2 / (m * kB * T))
degeneracy = n * thermal_length**3 / 2
assert degeneracy < 0.01

print(f"temperature: {T:.0f} K; thermal energy: {kB*T/e*1e3:.3f} meV")
print(f"band mass: {mass_ratio:.1f} electron masses")
print(f"relative permittivity: {eps_r:.0f}")
print(f"deformation potential: {deformation_eV:.0f} eV")
print(f"mass density: {rho:.0f} kg/m^3; sound speed: {sound:.0f} m/s")
print(f"carrier = impurity density: {n*1e-6:.2e} cm^-3")
print(f"thermal wavelength: {thermal_length*1e9:.3f} nm")
print(f"nondegeneracy parameter n*lambda^3/2: {degeneracy:.5f}")
print(f"<tau>/tau0, acoustic: {mean_tau_ratio(-0.5):.6f}")
print(f"<tau>/tau0, impurity: {mean_tau_ratio(1.5):.6f}")
print(f"Hall factor formula, acoustic: {rh_ac:.6f}")
print(f"Hall factor formula, impurity: {rh_imp:.6f}")
print(f"Hall factor from orbits, acoustic: {orbit_hall[-0.5]:.6f}")
print(f"Hall factor from orbits, impurity: {orbit_hall[1.5]:.6f}")
print(f"tau0, acoustic: {tau0_ac*1e12:.4f} ps")
print(f"tau0, impurity: {tau0_imp*1e12:.4f} ps")
for name, mu, rh in (("acoustic", mu_ac, rh_ac),
                     ("impurity", mu_imp, rh_imp)):
    print(f"{name} mean tau: {mu*m/e*1e12:.4f} ps")
    print(f"{name} drift mobility: {mu:.4f} m^2/(V s)"
          f" = {mu*1e4:.0f} cm^2/(V s)")
    print(f"{name} Hall mobility: {mu*rh*1e4:.0f} cm^2/(V s)")
    print(f"{name} density inferred with r_H=1: {n/rh*1e-6:.4e} cm^-3")
print(f"acoustic exponent, Bose occupation, elastic only: {exp_ac:.4f}")
print(f"impurity exponent, frozen logarithm: {exp_frozen:.4f}")
print(f"impurity exponent, full logarithm: {exp_full:.4f}")
print(f"impurity exponent, one-energy estimate: {exp_estimate:.4f}")
print(f"screening length: {1e9/np.sqrt(kappa_squared(T,n)):.2f} nm")
print(f"b at E=3kT: {b_peak:.1f}; Coulomb logarithm L: {L_peak:.4f}")
print(f"impurity mobility, full logarithm: {mobility_full(T)*1e4:.0f}"
      " cm^2/(V s)")
print(f"impurity Hall factor, full logarithm: {full_halls[0]:.4f}")
print("same with screening density 1e11 and 1e6 cm^-3: "
      f"{full_halls[1]:.4f}, {full_halls[2]:.4f}")
print(f"Bose/equipartition rate ratio at E=kT: {bose_ratio[1]:.5f}")
print(f"sample magnetic field: {B_sample*1e3:.1f} mT")
print(f"mu*B in sample: acoustic {mu_ac*B_sample:.6f},"
      f" impurity {mu_imp*B_sample:.6f}")
print(f"Hall factor in sample field: acoustic {rh_sample_ac:.6f},"
      f" impurity {rh_sample_imp:.6f}")
for mu_B in (0.01, 0.1, 1.0, 10.0, 100.0):
    values = [hall_at_field(x**r, mu_B / mean_tau_ratio(r))
              for r in (-0.5, 1.5)]
    print(f"mu*B={mu_B:g}: Hall factor acoustic {values[0]:.4f},"
          f" impurity {values[1]:.4f}")
print("all assertions hold")
```

It prints:

```
temperature: 300 K; thermal energy: 25.852 meV
band mass: 0.3 electron masses
relative permittivity: 12
deformation potential: 8 eV
mass density: 2400 kg/m^3; sound speed: 8000 m/s
carrier = impurity density: 1.00e+16 cm^-3
thermal wavelength: 7.857 nm
nondegeneracy parameter n*lambda^3/2: 0.00243
<tau>/tau0, acoustic: 0.752253
<tau>/tau0, impurity: 4.513517
Hall factor formula, acoustic: 1.178097
Hall factor formula, impurity: 1.932816
Hall factor from orbits, acoustic: 1.178097
Hall factor from orbits, impurity: 1.932814
tau0, acoustic: 0.6745 ps
tau0, impurity: 2.3120 ps
acoustic mean tau: 0.5074 ps
acoustic drift mobility: 0.2975 m^2/(V s) = 2975 cm^2/(V s)
acoustic Hall mobility: 3505 cm^2/(V s)
acoustic density inferred with r_H=1: 8.4883e+15 cm^-3
impurity mean tau: 10.4354 ps
impurity drift mobility: 6.1180 m^2/(V s) = 61180 cm^2/(V s)
impurity Hall mobility: 118250 cm^2/(V s)
impurity density inferred with r_H=1: 5.1738e+15 cm^-3
acoustic exponent, Bose occupation, elastic only: -1.4963
impurity exponent, frozen logarithm: 1.5000
impurity exponent, full logarithm: 1.2305
impurity exponent, one-energy estimate: 1.2277
screening length: 41.41 nm
b at E=3kT: 4187.8; Coulomb logarithm L: 7.3404
impurity mobility, full logarithm: 60215 cm^2/(V s)
impurity Hall factor, full logarithm: 1.7613
same with screening density 1e11 and 1e6 cm^-3: 1.8626, 1.8887
Bose/equipartition rate ratio at E=kT: 1.00188
sample magnetic field: 1.0 mT
mu*B in sample: acoustic 0.000297, impurity 0.006118
Hall factor in sample field: acoustic 1.178097, impurity 1.932446
mu*B=0.01: Hall factor acoustic 1.1779, impurity 1.9318
mu*B=0.1: Hall factor acoustic 1.1680, impurity 1.8627
mu*B=1: Hall factor acoustic 1.0582, impurity 1.3772
mu*B=10: Hall factor acoustic 1.0013, impurity 1.0595
mu*B=100: Hall factor acoustic 1.0000, impurity 1.0038
all assertions hold
```
